# Thermoreflectance ratio from pulse-train sidebands, checked by summing pulses in time: test program

```python
# RESULT UNDER TEST: the time-domain thermoreflectance lock-in amplitude
#   Z(tau) = sum_l h(l*T+tau) exp(-i*w0*(l*T+tau))
#          = (1/T) sum_m H(w0+m*ws) exp(i*m*ws*tau),  R = -Re Z / Im Z
# h: probe-weighted surface temperature per absorbed joule after one pulse
# H: its Fourier transform (exp(+i*w*t) convention), from layer impedances
# T: pulse period, ws = 2*pi/T, w0: modulation frequency, tau: probe delay.
# The time sum uses finite-volume eigenmodes, not the impedance formula.
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.signal import fftconvolve

F_REP, F_MOD = 80e6, 10e6
T = 1 / F_REP
WS, W0 = 2 * np.pi * F_REP, 2 * np.pi * F_MOD
# Rough typical room-temperature values, SI units
BASE = dict(d_al=80e-9, k_al=180.0, c_al=2.43e6, g_top=100e6,
            d_ox=200e-9, k_ox=1.35, c_ox=1.65e6, g_bot=200e6,
            k_si=140.0, c_si=1.65e6, spot=10e-6)

# Scaled radial wavenumber y = k*W/sqrt(8), W^2 = w_pump^2 + w_probe^2
nodes, weights = np.polynomial.legendre.leggauss(40)
Y = 2.5 * (nodes + 1)
Y_WEIGHT = 2.5 * weights * 2 * Y * np.exp(-Y**2)


def radial(p):
    w_sq = 2 * p['spot']**2
    return np.sqrt(8 / w_sq) * Y, Y_WEIGHT * 2 / (np.pi * w_sq)


def frequency_response(omega, p, air=False):
    """Probe-weighted temperature per absorbed power, K/W."""
    k, wt = radial(p)
    iw = 1j * np.atleast_1d(omega)[:, None]

    def root(kappa, cap):
        return np.sqrt(k[None, :]**2 + iw * cap / kappa)
    z = 1 / (p['k_si'] * root(p['k_si'], p['c_si']))
    for g, d, kappa, cap in (
            (p['g_bot'], p['d_ox'], p['k_ox'], p['c_ox']),
            (p['g_top'], p['d_al'], p['k_al'], p['c_al'])):
        z = z + 1 / g
        q = root(kappa, cap)
        zf, th = 1 / (kappa * q), np.tanh(q * d)
        z = zf * (z + zf * th) / (zf + z * th)
    if air:
        k_air, c_air = 0.026, 1.2e3
        z = 1 / (1 / z + k_air * root(k_air, c_air))
    return z @ wt


def sideband_count(tau, flat=15):
    sigma = min(abs(tau), T - abs(tau)) / flat
    return int(np.ceil(7.5 / (WS * sigma))), sigma


def sideband_signal(tau, p=BASE, flat=15, air=False, pulse=0.0):
    count, sigma = sideband_count(tau, flat)
    m = np.arange(-count, count + 1)
    omega = W0 + m * WS
    x2 = (omega * sigma)**2
    window = (1 + x2 / 2) * np.exp(-x2 / 2 - (omega * pulse)**2 / 2)
    resp = frequency_response(omega, p, air)
    return np.sum(resp * window * np.exp(1j * m * WS * tau)) / T


def sharp_signal(tau, count):
    m = np.arange(-count, count + 1)
    resp = frequency_response(W0 + m * WS, BASE)
    return np.sum(resp * np.exp(1j * m * WS * tau)) / T


def ratio(z):
    return -z.real / z.imag


def depth_modes(p, cell, growth, optical_depth=None):
    """Decay rates and amplitudes of a finite-volume stack for each k."""
    n_al, n_ox = round(p['d_al'] / cell), round(p['d_ox'] / cell)
    sub = [cell]
    while sum(sub) < 200e-6:
        sub.append(sub[-1] * growth)
    counts = (n_al, n_ox, len(sub))
    width = np.concatenate([np.full(n_al, p['d_al'] / n_al),
                            np.full(n_ox, p['d_ox'] / n_ox), sub])
    kappa = np.repeat([p['k_al'], p['k_ox'], p['k_si']], counts)
    cap = np.repeat([p['c_al'], p['c_ox'], p['c_si']], counts) * width
    half = width / (2 * kappa)
    resistance = half[:-1] + half[1:]
    resistance[n_al - 1] += 1 / p['g_top']
    resistance[n_al + n_ox - 1] += 1 / p['g_bot']
    link = 1 / resistance
    diag = np.zeros(len(width))
    diag[:-1] += link
    diag[1:] += link
    off = -link / np.sqrt(cap[:-1] * cap[1:])
    source = np.zeros(len(width))
    if optical_depth is None:
        source[0] = 1
    else:
        edge = np.linspace(0, p['d_al'], n_al + 1)
        source[:n_al] = -np.diff(np.exp(-edge / optical_depth))
        source /= source.sum()
    modes = []
    for k, wt in zip(*radial(p)):
        rate, vec = eigh_tridiagonal((diag + kappa * width * k**2) / cap, off)
        modes.append((rate, wt * (vec.T @ (source / np.sqrt(cap)))**2))
    return modes


def impulse_response(times, modes):
    total = np.zeros(len(times))
    for rate, amplitude in modes:
        total += np.exp(-np.outer(times, rate)) @ amplitude
    return total


# --- Half-space: impedance and Hankel average against real-space kernel ---
half_space = dict(BASE, k_al=140.0, c_al=1.65e6, k_ox=140.0, c_ox=1.65e6,
                  g_top=np.inf, g_bot=np.inf, spot=3e-6)
w_test, diff = 2 * np.pi * 1e6, 140.0 / 1.65e6
gx, gw = np.polynomial.legendre.leggauss(200)
v, vw = 3.5 * (gx + 1), 3.5 * gw
t_rot = -1j * v**2 / w_test          # rotated time path, exp(-i w t) decays
kernel = 1 / (1.65e6 * np.sqrt(np.pi * diff * t_rot))
kernel = kernel / (2 * np.pi * (2 * 3e-6**2 / 4 + 2 * diff * t_rot))
real_space = np.sum(vw * kernel * np.exp(-v**2) * (-2j * v / w_test))
hankel = frequency_response(w_test, half_space)[0]
half_error = abs(hankel / real_space - 1)
assert half_error < 1e-6

# --- Sideband sum against explicit superposition of pulses ---
N_PULSE = 4000
index = np.arange(N_PULSE)
delays = np.array([0.1e-9, 0.5e-9, 1e-9, 3e-9])
sideband = np.array([sideband_signal(t) for t in delays])
fine = depth_modes(BASE, 2e-9, 1.08)
coarse = depth_modes(BASE, 4e-9, 1.08**2)


def superpose(tau, modes):
    times = index * T + tau
    h = impulse_response(times, modes)
    return h, h * np.exp(-1j * W0 * times)


fine_runs = [superpose(t, fine) for t in delays]
direct = np.array([run[1].sum() for run in fine_runs])
direct_coarse = np.array([superpose(t, coarse)[1].sum() for t in delays])
err_fine = np.max(abs(direct / sideband - 1))
err_coarse = np.max(abs(direct_coarse / sideband - 1))
assert err_fine < 1e-3               # second-order depth grid
assert err_fine < 0.5 * err_coarse   # mismatch is due to that grid
assert np.max(abs(ratio(direct) / ratio(sideband) - 1)) < 1e-3
assert np.all(sideband.imag < 0)

# --- Window and sharp-cut convergence at the shortest delay ---
tau0 = delays[0]
refined = sideband_signal(tau0, flat=30)
window_error = abs(sideband[0] / refined - 1)
assert window_error < 1e-5
cuts = [100, 1000, 3000, 10000]
sharp = [sharp_signal(tau0, c) for c in cuts]
phase = np.exp(1j * WS * tau0)
for cut, value in zip(cuts[2:], sharp[2:]):
    n = cut + 1
    up, down = frequency_response(np.array([W0 + n*WS, W0 - n*WS]), BASE)
    tail = (up * phase**n / (1 - phase)
            + down * phase**(-n) / (1 - 1 / phase)) / T
    scale = abs(up / (1 - phase)) / T
    assert abs(refined - value - tail) < 0.05 * scale

# --- Cold-start lock-in simulation, both delay-stage conventions ---
tau3 = delays[-1]
energy = (1 + np.cos(W0 * index * T)) / 2
temperature = fftconvolve(energy, fine_runs[-1][0])[:N_PULSE]
last = index[-800:]                  # 100 whole modulation periods


def demodulate(times):
    return 2 * np.mean(temperature[last] * np.exp(-1j * W0 * times))


lock_probe = demodulate(last * T + tau3)
lock_pump = demodulate(last * T)
shifted = sideband[-1] * np.exp(1j * W0 * tau3)
assert abs(lock_probe / (0.5 * sideband[-1]) - 1) < 1e-3
assert abs(lock_pump / (0.5 * shifted) - 1) < 1e-3

# --- Jump across zero delay ---
jump = sideband[0] - sideband_signal(-tau0)
assert jump.real > 0 and abs(jump.imag) < 0.05 * jump.real

# --- Accumulation: partial sums over earlier pulses ---
partial = np.cumsum(fine_runs[0][1])
assert abs(ratio(partial[0]) * np.tan(W0 * tau0) - 1) < 1e-9
assert abs(partial[1000] / partial[-1] - 1) < 1e-3

# --- Sensitivities and neglected effects at the shortest delay ---
r0 = ratio(sideband[0])


def sensitivity(name):
    hi = ratio(sideband_signal(tau0, dict(BASE, **{name: BASE[name]*1.01})))
    lo = ratio(sideband_signal(tau0, dict(BASE, **{name: BASE[name]*0.99})))
    return np.log(hi / lo) / np.log(1.01 / 0.99)


sens = {name: sensitivity(name) for name in BASE}
optical = depth_modes(BASE, 2e-9, 1.08, optical_depth=8e-9)
r_optical = ratio(superpose(tau0, optical)[1].sum())
silicon = dict(BASE, k_si=0.7 * BASE['k_si'])
effects = {
    'air above the film': ratio(sideband_signal(tau0, air=True)) / r0 - 1,
    'optical depth 8 nm': r_optical / ratio(direct[0]) - 1,
    'pulse correlation 0.3 ps rms':
        ratio(sideband_signal(tau0, pulse=0.3e-12)) / r0 - 1,
    'silicon conductivity -30 %':
        ratio(sideband_signal(tau0, silicon)) / r0 - 1}
power = 2e-3
steady = power * frequency_response(0.0, BASE)[0].real
pulse_rise = 2 * power / F_REP * fine_runs[0][0][0]
heating_kappa = 0.1 * steady         # rough 0.1 % per K for silica

print('Inputs: pulse rate %.0f MHz, modulation %.0f MHz, spots %.0f um'
      % (F_REP / 1e6, F_MOD / 1e6, BASE['spot'] * 1e6))
for label, s in (('Al', 'al'), ('SiO2', 'ox'), ('Si', 'si')):
    thick = '%.0f nm' % (BASE['d_'+s]*1e9) if 'd_'+s in BASE else 'thick'
    print('%s: %s, k = %.2f W/(m K), C = %.2f MJ/(m3 K)'
          % (label, thick, BASE['k_' + s], BASE['c_' + s] / 1e6))
print('G Al/SiO2 = %.0f, G SiO2/Si = %.0f MW/(m2 K)'
      % (BASE['g_top'] / 1e6, BASE['g_bot'] / 1e6))
print('Pulse period = %.2f ns' % (T * 1e9))
print('Oxide penetration depth at modulation = %.1f nm' % (1e9 * np.sqrt(
    BASE['k_ox'] / BASE['c_ox'] / (np.pi * F_MOD))))
print('Half-space relative error = %.1e' % half_error)
for t, zs, zd in zip(delays, sideband, direct):
    print('delay %.1f ns: M = %d, Re Z = %.4f, Im Z = %.4f K/nJ'
          % (t*1e9, sideband_count(t)[0], zs.real*1e-9, zs.imag*1e-9))
    print('   R sideband = %.5f, R direct = %.5f' % (ratio(zs), ratio(zd)))
print('Largest relative Z mismatch, 4 nm grid = %.1e' % err_coarse)
print('Largest relative Z mismatch, 2 nm grid = %.1e' % err_fine)
print('Window change, sigma tau/15 to tau/30 = %.1e' % window_error)
for cut, value in zip(cuts, sharp):
    print('sharp cut M = %d at 0.1 ns: R = %.5f, relative Z error = %.1e'
          % (cut, ratio(value), abs(value / refined - 1)))
for n in (0, 1, 3, 10, 100, 1000):
    print('%d earlier pulses: Re Z = %.4f, Im Z = %.4f K/nJ, R = %.4f'
          % (n, partial[n].real*1e-9, partial[n].imag*1e-9,
             ratio(partial[n])))
print('Jump from -0.1 to +0.1 ns: real %.4f, imaginary %.4f K/nJ'
      % (jump.real * 1e-9, jump.imag * 1e-9))
print('Lock-in simulation at 3 ns, probe delayed: R = %.5f'
      % ratio(lock_probe))
print('Same, pump advanced after modulator: R = %.5f' % ratio(lock_pump))
print('Phase between these conventions = %.2f deg' % np.degrees(W0 * tau3))
for name in ('k_ox', 'c_ox', 'd_ox', 'd_al', 'c_al', 'g_top', 'g_bot',
             'k_si', 'spot'):
    print('sensitivity dlnR/dln(%s) at 0.1 ns = %.4f' % (name, sens[name]))
for name, change in effects.items():
    print('%s: R change %.5f %%, apparent k_ox change %.5f %%'
          % (name, 100 * change, 100 * change / sens['k_ox']))
print('Absorbed mean power %.1f mW: probe-weighted steady surface rise = %.2f K'
      % (power * 1e3, steady))
print('Largest probe-weighted single-pulse rise at 0.1 ns = %.2f K' % pulse_rise)
print('Oxide k change at steady surface rise, rough = %.2f %%' % heating_kappa)
print('Al acoustic round trip at rough 6.4 nm/ps = %.1f ps'
      % (2 * BASE['d_al'] * 1e9 / 6.4))
print('checks complete')
```

Output:

```
Inputs: pulse rate 80 MHz, modulation 10 MHz, spots 10 um
Al: 80 nm, k = 180.00 W/(m K), C = 2.43 MJ/(m3 K)
SiO2: 200 nm, k = 1.35 W/(m K), C = 1.65 MJ/(m3 K)
Si: thick, k = 140.00 W/(m K), C = 1.65 MJ/(m3 K)
G Al/SiO2 = 100, G SiO2/Si = 200 MW/(m2 K)
Pulse period = 12.50 ns
Oxide penetration depth at modulation = 161.4 nm
Half-space relative error = 3.7e-09
delay 0.1 ns: M = 2239, Re Z = 15.1700, Im Z = -10.7829 K/nJ
   R sideband = 1.40686, R direct = 1.40699
delay 0.5 ns: M = 448, Re Z = 13.5868, Im Z = -11.0136 K/nJ
   R sideband = 1.23363, R direct = 1.23374
delay 1.0 ns: M = 224, Re Z = 12.2427, Im Z = -11.2430 K/nJ
   R sideband = 1.08892, R direct = 1.08900
delay 3.0 ns: M = 75, Re Z = 8.6489, Im Z = -11.7944 K/nJ
   R sideband = 0.73331, R direct = 0.73334
Largest relative Z mismatch, 4 nm grid = 2.6e-04
Largest relative Z mismatch, 2 nm grid = 6.4e-05
Window change, sigma tau/15 to tau/30 = 9.5e-07
sharp cut M = 100 at 0.1 ns: R = 1.25573, relative Z error = 8.8e-02
sharp cut M = 1000 at 0.1 ns: R = 1.36277, relative Z error = 2.6e-02
sharp cut M = 3000 at 0.1 ns: R = 1.38156, relative Z error = 1.5e-02
sharp cut M = 10000 at 0.1 ns: R = 1.39304, relative Z error = 8.0e-03
0 earlier pulses: Re Z = 15.9660, Im Z = -0.1003 K/nJ, R = 159.1528
1 earlier pulses: Re Z = 21.4547, Im Z = -5.6585 K/nJ, R = 3.7916
3 earlier pulses: Re Z = 18.2039, Im Z = -14.6634 K/nJ, R = 1.2415
10 earlier pulses: Re Z = 16.2876, Im Z = -10.9994 K/nJ, R = 1.4808
100 earlier pulses: Re Z = 15.1602, Im Z = -10.8102 K/nJ, R = 1.4024
1000 earlier pulses: Re Z = 15.1716, Im Z = -10.7819 K/nJ, R = 1.4071
Jump from -0.1 to +0.1 ns: real 15.8244, imaginary -0.0374 K/nJ
Lock-in simulation at 3 ns, probe delayed: R = 0.73334
Same, pump advanced after modulator: R = 1.07441
Phase between these conventions = 10.80 deg
sensitivity dlnR/dln(k_ox) at 0.1 ns = 0.3629
sensitivity dlnR/dln(c_ox) at 0.1 ns = 0.2810
sensitivity dlnR/dln(d_ox) at 0.1 ns = -0.0816
sensitivity dlnR/dln(d_al) at 0.1 ns = -0.6476
sensitivity dlnR/dln(c_al) at 0.1 ns = -0.6986
sensitivity dlnR/dln(g_top) at 0.1 ns = 0.0248
sensitivity dlnR/dln(g_bot) at 0.1 ns = 0.0029
sensitivity dlnR/dln(k_si) at 0.1 ns = -0.0041
sensitivity dlnR/dln(spot) at 0.1 ns = -0.0847
air above the film: R change 0.24726 %, apparent k_ox change 0.68128 %
optical depth 8 nm: R change -0.04987 %, apparent k_ox change -0.13742 %
pulse correlation 0.3 ps rms: R change 0.00001 %, apparent k_ox change 0.00002 %
silicon conductivity -30 %: R change 0.15570 %, apparent k_ox change 0.42898 %
Absorbed mean power 2.0 mW: probe-weighted steady surface rise = 1.33 K
Largest probe-weighted single-pulse rise at 0.1 ns = 0.80 K
Oxide k change at steady surface rise, rough = 0.13 %
Al acoustic round trip at rough 6.4 nm/ps = 25.0 ps
checks complete
```
